# Gouy–Chapman capacitance of a 2:1 salt and its displaced minimum: a numerical check

```python
"""
Gouy-Chapman capacitance of a salt with divalent cations, monovalent anions.
Result under test, for cation density n, anion density 2n, w = exp(e V/kT):
    sigma = sqrt(2 eps kT n) (1 - 1/w) sqrt(1 + 2 w)
    C     = e sqrt(2 eps n/kT) (w^2 + w + 1) / (w sqrt(1 + 2 w))
with its only minimum at w = 2 cos(20 degrees).
V: potential at the inner edge of the diffuse layer relative to the bulk;
sigma: electrode charge per area; eps: permittivity; C = d sigma/d V.
The independent road solves the second-order Poisson-Boltzmann equation
numerically and differentiates the resulting electrode charge.
SI units inside; engineering units in the printed output.
"""
import numpy as np
from scipy.constants import e, k, epsilon_0, N_A, zero_Celsius
from scipy.integrate import solve_bvp, simpson, quad
from numpy.polynomial import Chebyshev

temperature = zero_Celsius + 25.0
relative_permittivity = 78.4       # water, rough typical value
salt_mM = 0.1                      # 1 mM equals 1 mol/m^3
compact_capacitance = 0.25         # F/m^2, rough typical value
ion_diameter = 0.7e-9              # m, hydrated ion, rough typical value
acid_mM = 0.0025                   # rough acid level from dissolved CO2

eps = relative_permittivity * epsilon_0
kT = k * temperature
thermal_voltage = kT / e
n = salt_mM * N_A
MICRO_PER_CM2 = 100.0              # F/m^2 to uF/cm^2, C/m^2 to uC/cm^2


def charge_formula(y, density=n):
    w = np.exp(y)
    return np.sqrt(2 * eps * kT * density) * (1 - 1 / w) * np.sqrt(1 + 2 * w)


def capacitance_formula(y):
    w = np.exp(y)
    return (e * np.sqrt(2 * eps * n / kT) * (w**2 + w + 1)
            / (w * np.sqrt(1 + 2 * w)))


def screening_length(valences, densities):
    return np.sqrt(eps * kT / (e**2 * np.sum(valences**2 * densities)))


def numerical_charge(y_surface, valences, densities):
    """Electrode charge from the full boundary-value problem."""
    valences = np.array(valences, float)
    densities = np.array(densities, float)
    length = screening_length(valences, densities)
    strength = np.sum(valences**2 * densities)
    depth = 15.0                   # in screening lengths

    def scaled_ion_charge(y):
        return sum(z * d * np.exp(-z * y)
                   for z, d in zip(valences, densities)) / strength

    def equations(x, state):
        return np.vstack((state[1], -scaled_ion_charge(state[0])))

    def boundaries(left, right):
        return np.array([left[0] - y_surface, right[0]])

    mesh = depth * np.linspace(0, 1, 300)**2
    guess = np.vstack((y_surface * np.exp(-mesh),
                       -y_surface * np.exp(-mesh)))
    solution = solve_bvp(equations, boundaries, mesh, guess,
                         tol=1e-8, max_nodes=30000)
    assert solution.success, solution.message
    from_field = -solution.sol(0.0)[1]
    t = np.linspace(0, 1, 4001)
    profile = solution.sol(depth * t**2)[0]
    counted = -simpson(scaled_ion_charge(profile) * 2 * depth * t, x=t)
    assert abs(from_field - counted) < 1e-5 * abs(from_field) + 1e-7
    return from_field * eps * thermal_voltage / length


def fit_charge(valences, densities, centre):
    """Interpolate numerically solved charges in a window of y."""
    nodes = centre + 0.55 * np.cos(np.pi * (np.arange(9) + 0.5) / 9)
    charges = [numerical_charge(y, valences, densities) for y in nodes]
    return Chebyshev.fit(nodes, charges, 8)


def capacitance_minimum(charge_fit):
    """Zero of d^2 sigma/dy^2 at which the capacitance is least."""
    low, high = charge_fit.domain
    roots = charge_fit.deriv(2).roots()
    real = [r.real for r in roots
            if abs(r.imag) < 1e-8 and low < r.real < high]
    minima = [r for r in real if charge_fit.deriv(3)(r) > 0]
    assert len(minima) == 1
    return minima[0]


salt_valences, salt_densities = [2, -1], [n, 2 * n]
debye = screening_length(np.array([2.0, -1.0]), np.array([n, 2 * n]))
C_zero = eps / debye

# Charge and capacitance against the numerically solved double layer.
table = []
for millivolts in (-50, -25, 0, 25, 50, 100):
    y = millivolts * 1e-3 / thermal_voltage
    step = 0.01
    upper = numerical_charge(y + step, salt_valences, salt_densities)
    lower = numerical_charge(y - step, salt_valences, salt_densities)
    C_numerical = (upper - lower) / (2 * step * thermal_voltage)
    assert abs(upper / charge_formula(y + step) - 1) < 1e-5
    assert abs(C_numerical / capacitance_formula(y) - 1) < 1e-4
    table.append((millivolts, capacitance_formula(y), C_numerical))
assert abs(capacitance_formula(0.0) / C_zero - 1) < 1e-12

# Position and depth of the minimum, from the numerical charges alone.
w_min = 2 * np.cos(np.pi / 9)
y_min = np.log(w_min)
V_min = y_min * thermal_voltage
C_min = capacitance_formula(y_min)
sigma_min = charge_formula(y_min)
fit_21 = fit_charge(salt_valences, salt_densities, 0.6)
y_numerical = capacitance_minimum(fit_21)
assert abs(y_numerical - y_min) < 1e-3
assert abs(fit_21.deriv(1)(y_numerical) / thermal_voltage / C_min - 1) < 1e-5
scan = np.diff(capacitance_formula(np.linspace(-8, 8, 4000)))
assert np.count_nonzero(np.diff(np.sign(scan))) == 1

# Initial slope, and the role of the valences in the sign of the shift.
fit_zero = fit_charge(salt_valences, salt_densities, 0.0)
slope = fit_zero.deriv(2)(0.0) / fit_zero.deriv(1)(0.0)
assert abs(slope + 1 / 3) < 1e-3
y_swapped = capacitance_minimum(fit_charge([1, -2], [2 * n, n], -0.6))
y_symmetric = capacitance_minimum(fit_charge([1, -1], [n, n], 0.1))
assert abs(y_swapped + y_min) < 1e-3
assert abs(y_symmetric) < 1e-3

# Compact layer in series: differentiate charge by total potential.
y_grid = np.linspace(0.1, 1.1, 20001)
sigma_grid = fit_21(y_grid)
electrode_grid = y_grid * thermal_voltage + sigma_grid / compact_capacitance
C_total_grid = np.gradient(sigma_grid, electrode_grid)
V_electrode_numerical = electrode_grid[np.argmin(C_total_grid)]
V_electrode = V_min + sigma_min / compact_capacitance
C_total = 1 / (1 / C_min + 1 / compact_capacitance)
assert abs(V_electrode_numerical - V_electrode) < 5e-5
assert abs(C_total_grid.min() / C_total - 1) < 1e-4
V_electrode_1mM = V_min + charge_formula(y_min, N_A) / compact_capacitance

# Sizes of neglected effects for the example.
cation_surface = salt_mM * np.exp(-2 * y_min)
anion_surface = 2 * salt_mM * np.exp(y_min)
volume_fraction = ((cation_surface + anion_surface) * N_A
                   * np.pi * ion_diameter**3 / 6)
bjerrum = e**2 / (4 * np.pi * eps * kT)
correlation_energy = 4 * bjerrum / (2 * debye)      # divalent ion, in kT


def image_charge_density(distance):
    # Screened image attraction of a monovalent ion to a bare metal, in kT.
    # A low-permittivity compact layer makes the force repulsive near contact.
    # At the compact capacitance assumed here, it cuts the potential scale
    # to roughly 0.1 mV or less; the value depends on that capacitance.
    u = bjerrum * np.exp(-2 * distance / debye) / (4 * distance)
    return 2 * n * e * (np.expm1(4 * u) - np.expm1(u))


# Integrate in ln(distance) to resolve both contact and screening scales.
image_charge = quad(lambda s: image_charge_density(np.exp(s)) * np.exp(s),
                    np.log(ion_diameter / 2), np.log(10 * debye))[0]
image_potential = image_charge / C_zero
surface_field = sigma_min / eps
acid = acid_mM * N_A
y_acid = capacitance_minimum(
    fit_charge([2, -1, 1, -1], [n, 2 * n, acid, acid], 0.6))
V_hot = k * (zero_Celsius + 60.0) / e * y_min

print(f"Temperature: {temperature:.2f} K")
print(f"Thermal voltage kT/e: {thermal_voltage*1e3:.3f} mV")
print(f"Relative permittivity (rough input): {relative_permittivity:.1f}")
print(f"Salt concentration: {salt_mM:.1f} mM")
print(f"Compact capacitance (rough input): "
      f"{compact_capacitance*MICRO_PER_CM2:.0f} uF/cm2")
print(f"Hydrated ion diameter (rough input): {ion_diameter*1e9:.1f} nm")
print(f"Screening length: {debye*1e9:.2f} nm")
print(f"Diffuse capacitance at zero charge: {C_zero*MICRO_PER_CM2:.3f} uF/cm2")
print("Diffuse potential (mV), C formula, C numerical (uF/cm2):")
for millivolts, C_f, C_n in table:
    print(f"  {millivolts:5d}  {C_f*MICRO_PER_CM2:8.3f}"
          f"  {C_n*MICRO_PER_CM2:8.3f}")
print(f"w at minimum: {w_min:.5f}")
print(f"y at minimum, formula: {y_min:.4f}")
print(f"y at minimum, numerical: {y_numerical:.4f}")
print(f"Diffuse potential at minimum: {V_min*1e3:.2f} mV")
print(f"Minimum diffuse capacitance: {C_min*MICRO_PER_CM2:.3f} uF/cm2")
print(f"Minimum divided by zero-charge value: {C_min/C_zero:.4f}")
print(f"Electrode charge at minimum: {sigma_min*MICRO_PER_CM2:.4f} uC/cm2")
print(f"Surface cation concentration at minimum: {cation_surface:.4f} mM")
print(f"Surface anion concentration at minimum: {anion_surface:.4f} mM")
print(f"Numerical initial slope of C/C0 against y: {slope:.4f}")
print(f"Minimum for swapped valences: {y_swapped*thermal_voltage*1e3:.2f} mV")
print(f"Minimum for 1:1 salt, magnitude: "
      f"{abs(y_symmetric)*thermal_voltage*1e3:.2f} mV")
print(f"Compact-layer voltage at minimum: "
      f"{sigma_min/compact_capacitance*1e3:.2f} mV")
print(f"Electrode potential at minimum, 0.1 mM: {V_electrode*1e3:.2f} mV")
print(f"Electrode potential at minimum, 1 mM: {V_electrode_1mM*1e3:.2f} mV")
print(f"Minimum total capacitance: {C_total*MICRO_PER_CM2:.3f} uF/cm2")
print(f"Ion volume fraction at surface: {volume_fraction:.1e}")
print(f"Bjerrum length: {bjerrum*1e9:.3f} nm")
print(f"Divalent-ion correlation free energy: {correlation_energy:.3f} kT")
print(f"Image-attraction potential scale (bare metal, rough): {image_potential*1e3:.1f} mV")
print(f"Surface field at minimum: {surface_field/1e8:.4f} MV/cm")
print(f"Trace acid concentration (rough input): {acid_mM*1e3:.1f} uM")
print(f"Diffuse minimum with trace acid: {y_acid*thermal_voltage*1e3:.2f} mV")
print(f"Diffuse minimum at 60 C: {V_hot*1e3:.2f} mV")
print("all good")
```

Printed output:

```
Temperature: 298.15 K
Thermal voltage kT/e: 25.693 mV
Relative permittivity (rough input): 78.4
Salt concentration: 0.1 mM
Compact capacitance (rough input): 25 uF/cm2
Hydrated ion diameter (rough input): 0.7 nm
Screening length: 17.55 nm
Diffuse capacitance at zero charge: 3.955 uF/cm2
Diffuse potential (mV), C formula, C numerical (uF/cm2):
    -50    16.400    16.401
    -25     6.934     6.934
      0     3.955     3.955
     25     3.663     3.663
     50     4.801     4.801
    100    11.481    11.481
w at minimum: 1.87939
y at minimum, formula: 0.6309
y at minimum, numerical: 0.6309
Diffuse potential at minimum: 16.21 mV
Minimum diffuse capacitance: 3.571 uF/cm2
Minimum divided by zero-charge value: 0.9029
Electrode charge at minimum: 0.0599 uC/cm2
Surface cation concentration at minimum: 0.0283 mM
Surface anion concentration at minimum: 0.3759 mM
Numerical initial slope of C/C0 against y: -0.3333
Minimum for swapped valences: -16.21 mV
Minimum for 1:1 salt, magnitude: 0.00 mV
Compact-layer voltage at minimum: 2.40 mV
Electrode potential at minimum, 0.1 mM: 18.61 mV
Electrode potential at minimum, 1 mM: 23.79 mV
Minimum total capacitance: 3.125 uF/cm2
Ion volume fraction at surface: 4.4e-05
Bjerrum length: 0.715 nm
Divalent-ion correlation free energy: 0.081 kT
Image-attraction potential scale (bare metal, rough): 1.1 mV
Surface field at minimum: 0.0086 MV/cm
Trace acid concentration (rough input): 2.5 uM
Diffuse minimum with trace acid: 16.12 mV
Diffuse minimum at 60 C: 18.11 mV
all good
```
